# Coulson-Fischer point and superexchange energy in the Hubbard dimer

Two electrons occupy two equivalent sites, each carrying one orbital. The operator $c^\dagger_{i\sigma}$ creates an electron of spin $\sigma$ on site $i$, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. The Hamiltonian is

$$H=-t\,T+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad T=\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right),$$

with hopping $t>0$, on-site repulsion $U>0$ and both site energies set to zero. The algebra is in atomic units and numerical energies are in eV. A restricted determinant puts both electrons in the same spatial orbital. An unrestricted determinant has one up-spin and one down-spin orbital, which may differ. Determinants whose orbitals mix up and down spin are not considered.

The exact energy is needed first. For one electron of each spin, write $|ij\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle$, so that the first label is the site of the up electron and the second that of the down electron. With this ordering, $T$ moves either electron to the other site without a sign, because each hopping term is a pair of operators and commutes with the creation operator of the other spin. Hence

$$T|12\rangle=T|21\rangle=|11\rangle+|22\rangle,\qquad T|11\rangle=T|22\rangle=|12\rangle+|21\rangle .$$

Define the normalized combinations

$$|S\rangle=\frac{|12\rangle+|21\rangle}{\sqrt2},\quad |T_0\rangle=\frac{|12\rangle-|21\rangle}{\sqrt2},\quad |I\rangle=\frac{|11\rangle+|22\rangle}{\sqrt2}.$$

The minus sign belongs to the triplet. Lowering the total spin of $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ gives $c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle+c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle$, and exchanging the two operators in the first term turns this into $-|21\rangle+|12\rangle$. Since $T|T_0\rangle=0$ and $|T_0\rangle$ has no doubly occupied site, its energy is zero. The two triplet states with parallel spins also have zero energy, because the Pauli principle blocks their hopping.

For the singlet, $T|S\rangle=2|I\rangle$ and $T|I\rangle=2|S\rangle$. In the basis $|S\rangle,|I\rangle$ the Hamiltonian is therefore

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0 .$$

The lower root is

$$E_S=\frac{U-R}{2},\qquad R=\sqrt{U^2+16t^2}.$$

The remaining state, $(|11\rangle-|22\rangle)/\sqrt2$, is annihilated by $T$ and has energy $U$. The ground state is thus the singlet with energy $E_S<0$. The exact superexchange energy is the singlet-triplet separation, $J=0-E_S=(R-U)/2$. Using $\sqrt{1+x}=1+x/2-x^2/8+x^3/16-\dots$ with $x=16t^2/U^2$ gives, for $U\gg t$,

$$E_S=-\frac{4t^2}{U}+\frac{16t^4}{U^3}-\frac{128t^6}{U^5}+\dots$$

The ground state contains $|12\rangle$ and $|21\rangle$ with equal amplitudes, and in $|11\rangle$ and $|22\rangle$ every site has zero moment. Its spin density therefore vanishes on each site, at every $U$.

Now consider a single determinant. Apart from an irrelevant overall phase, its up orbital has site amplitudes $(\cos\alpha,\,e^{i\phi}\sin\alpha)$ and its down orbital $(\cos\beta,\,e^{i\chi}\sin\beta)$. The angles $\alpha,\beta$ can be kept between $0$ and $\pi/2$, since the phases take care of the signs. Set $A=2\alpha$ and $B=2\beta$, both between $0$ and $\pi$. The up electron contributes the hopping energy $-2t\cos\alpha\sin\alpha\cos\phi=-t\sin A\cos\phi$, and the down electron contributes likewise. In a determinant the two spins are statistically independent, so the mean number of doubly occupied sites is

$$\cos^2\alpha\cos^2\beta+\sin^2\alpha\sin^2\beta=\tfrac14\left[(1+\cos A)(1+\cos B)+(1-\cos A)(1-\cos B)\right]=\tfrac12(1+\cos A\cos B).$$

The energy is

$$E=-t(\sin A\cos\phi+\sin B\cos\chi)+\frac U2(1+\cos A\cos B).$$

Both sines are non-negative, so $\phi=\chi=0$ gives the lowest energy. To minimize over the two angles, introduce

$$p=\sin\frac{A+B}2,\qquad q=\cos\frac{A-B}2,$$

which both lie between 0 and 1. Then $\sin A+\sin B=2pq$, and

$$\cos A\cos B=\tfrac12\left[\cos(A+B)+\cos(A-B)\right]=\tfrac12\left[(1-2p^2)+(2q^2-1)\right]=q^2-p^2 .$$

Therefore

$$E=-2tpq+\frac U2(1+q^2-p^2),\qquad \frac{\partial E}{\partial p}=-2tq-Up\le0 .$$

At fixed $q$ the energy falls as $p$ grows, so no determinant lies below the value at $p=1$. That value can be reached for every $q$ by choosing $A=\pi/2+\delta$, $B=\pi/2-\delta$ and $q=\cos\delta$. What remains is a parabola,

$$E(q)=-2tq+\frac{Uq^2}2=\frac U2\left(q-\frac{2t}U\right)^2-\frac{2t^2}U,\qquad 0\le q\le1 .$$

If $U\le2t$, its vertex lies at or beyond $q=1$, and the minimum is at the end point $q=1$. There $A=B$, and the determinant is the restricted one, with energy $E_R=U/2-2t$. If $U>2t$, the vertex is inside the allowed range, so that

$$q=\frac{2t}U,\qquad E_U=-\frac{2t^2}U .$$

This is the global minimum over unrestricted determinants, and the formula holds for all $U>2t$, not just at strong coupling. The Coulson-Fischer point, where the unrestricted solution separates from the restricted one, is $U=2t$. Beyond it the energy gained by breaking the symmetry is

$$E_R-E_U=\frac U2-2t+\frac{2t^2}U=\frac{(U-2t)^2}{2U}.$$

The site moment is the order parameter of this change. On site 1,

$$m=\langle n_{1\uparrow}-n_{1\downarrow}\rangle=\cos^2\alpha-\cos^2\beta=\tfrac12(\cos A-\cos B)=-\sin\delta,$$

and on site 2 it is $-m$. Since $q=\cos\delta$,

$$|m|=\sqrt{1-q^2}=\sqrt{1-\frac{4t^2}{U^2}} .$$

The two signs of $m$ give two degenerate determinants. Just above the threshold, with $U=2t(1+\epsilon)$, the moment grows as $\sqrt{2\epsilon}$.

The same point follows from the local stability of the restricted solution. Along the path labelled by $\delta$,

$$E(\delta)=-2t\cos\delta+\frac U2\cos^2\delta,\qquad \frac{d^2E}{d\delta^2}\bigg|_{\delta=0}=2t-U .$$

Moving the up electron towards one site and the down electron towards the other costs hopping energy, with curvature $2t$, and saves repulsion, with curvature $-U$. The two balance at $U=2t$. A numerical search for the zero of the lowest curvature, with orbital phases included, gives $U/t=2.00000$.

The mean-field energy is not smooth there. Its slope in $U$ is $1/2$ below the point and $2t^2/U^2$ above it, and these agree at $U=2t$. The second derivative is $0$ below and $-4t^2/U^3$ above, so it jumps to $-1/(2t)$. The numerical value just above, $-0.485/t$, comes from a finite difference centred slightly beyond the threshold, where $-4t^2/U^3$ is already smaller in size. The exact energy has no such jump, because $U^2+16t^2$ never vanishes for real $U$. The transition belongs to the single-determinant approximation and not to the dimer.

For $U\ge2t$ the ratio of the unrestricted to the exact energy, both measured from the triplet, is

$$\frac{E_U}{E_S}=\frac{2t^2/U}{(R-U)/2}=\frac{4t^2}{U(R-U)}=\frac{4t^2(R+U)}{U(R^2-U^2)}=\frac{R+U}{4U},$$

where the last step uses $R^2-U^2=16t^2$. Equivalently,

$$\frac{E_U}{E_S}=\frac14\left(1+\sqrt{1+\frac{16t^2}{U^2}}\right)=\frac12+\frac{2t^2}{U^2}+\dots$$

The ratio falls steadily from $(1+\sqrt5)/4\approx0.809$ at the Coulson-Fischer point towards $1/2$. The statement that unrestricted mean field recovers half the superexchange energy is therefore a strong-coupling limit. At finite $U$ it recovers more than half. What does hold for every $U>2t$ is that $E_U$ is half of the leading term $-4t^2/U$, but that term is not the exact energy.

The factor of one half has a definite origin, which appears when the determinant is resolved into spin states. At $p=1$ we have $\beta=\pi/2-\alpha$, so the down orbital is $(\sin\alpha,\cos\alpha)$. Multiplying the site amplitudes gives

$$|\Phi\rangle=\sin\alpha\cos\alpha\,(|11\rangle+|22\rangle)+\cos^2\alpha\,|12\rangle+\sin^2\alpha\,|21\rangle .$$

Here $\sin\alpha\cos\alpha=\tfrac12\sin A=q/2$, while $\cos^2\alpha=(1+m)/2$ and $\sin^2\alpha=(1-m)/2$. Collecting terms,

$$|\Phi\rangle=\frac1{\sqrt2}\left(|S\rangle+q\,|I\rangle+m\,|T_0\rangle\right).$$

The norm is $(1+q^2+m^2)/2=1$, as it should be. The triplet weight is $m^2/2$, and since $S^2$ equals 2 in a triplet and 0 in a singlet, $\langle S^2\rangle=m^2$. The Hamiltonian conserves total spin, so there is no cross term between singlet and triplet, and the triplet energy is zero. If $E_P$ denotes the energy of the normalized singlet part, then

$$E_U=\left(1-\frac{m^2}2\right)E_P .$$

Inserting $1-m^2/2=(1+q^2)/2=(U^2+4t^2)/(2U^2)$ gives

$$E_P=-\frac{2t^2}U\,\frac{2U^2}{U^2+4t^2}=-\frac{4t^2U}{U^2+4t^2}=-\frac{4t^2}U+\frac{16t^4}{U^3}-\frac{64t^6}{U^5}+\dots$$

The singlet part alone has the correct leading energy. Its ionic admixture, $q=2t/U$ relative to $|S\rangle$, is what first-order perturbation theory gives for a coupling $-2t$ across a gap $U$. The determinant loses half the energy because, as $m\to1$, half its weight lies in the triplet, which gains nothing from hopping. Removing the triplet part restores the missing half, and the remaining error is $E_P-E_S\to64t^6/U^5$.

An equivalent picture uses the effective Hamiltonian for singly occupied sites. To leading order it lowers $|S\rangle$ by $4t^2/U$ and leaves the triplets at zero:

$$H_{\rm eff}=-\frac{4t^2}U|S\rangle\langle S|=-\frac{2t^2}U\left(|12\rangle\langle12|+|21\rangle\langle21|+|12\rangle\langle21|+|21\rangle\langle12|\right).$$

A state with fixed antiparallel spins, such as $|12\rangle$, feels only the diagonal part, $-2t^2/U$. The other half comes from the terms that exchange the two spins, and these require the superposition of $|12\rangle$ and $|21\rangle$.

Take as an example the round model parameters $t=0.5$ eV and $U=4$ eV, so that $U/t=8$. The Coulson-Fischer point for this hopping is at $U=1$ eV, well below the chosen repulsion. The exact and unrestricted energies are

$$E_S=\frac{4-\sqrt{16+16\times0.25}}2=-0.2361\ \text{eV},\qquad E_U=-\frac{2\times0.25}4=-0.1250\ \text{eV},$$

or $-0.00868$ and $-0.00459$ hartree. Their ratio is 0.530. The moment is $|m|=\sqrt{1-1/16}=0.968$, and the triplet weight is $0.9375/2=0.469$. Dividing by the remaining singlet weight gives $E_P=-0.1250/0.53125=-0.2353$ eV, which lies 0.77 meV above the exact energy.

The separate energy terms show the same deficit. The unrestricted hopping energy is $-2tq=-4t^2/U=-0.250$ eV, and the repulsion is $Uq^2/2=2t^2/U=0.125$ eV. The exact parts follow from the Hellmann-Feynman theorem:

$$t\frac{\partial E_S}{\partial t}=-\frac{8t^2}R=-0.447\ \text{eV},\qquad U\frac{\partial E_S}{\partial U}=\frac U2\left(1-\frac UR\right)=0.211\ \text{eV}.$$

For $U\gg t$ these tend to $-8t^2/U$ and $4t^2/U$, twice the unrestricted values. At strong coupling, as in this example, the determinant thus has too little hopping and too little double occupancy, each by a factor that tends to two.

Keeping $t=0.5$ eV and varying $U$ gives the following energies in eV.

| $U/t$ | exact | restricted | unrestricted | unrestr./exact |
|---:|---:|---:|---:|---:|
| 1 | −0.781 | −0.750 | −0.750 | 0.961 |
| 2 | −0.618 | −0.500 | −0.500 | 0.809 |
| 4 | −0.414 | 0.000 | −0.250 | 0.604 |
| 8 | −0.236 | 1.000 | −0.125 | 0.530 |
| 40 | −0.050 | 9.000 | −0.025 | 0.501 |

In the first two rows the mean-field solutions coincide. Beyond them the restricted energy rises without limit, while the unrestricted one approaches zero from below, as the exact energy does.

These results bear on density functionals for the dimer, in which the site occupations play the part of the density. By symmetry the exact density is one electron per site for every $U$. The restricted determinant has this density and is the ground state of two non-interacting electrons on equivalent sites, so it is the Kohn-Sham determinant. The correlation energy relative to it is

$$E_c=E_S-E_R=2t-\frac R2 .$$

For $U\ll t$ this is $-U^2/(16t)$, a small correction. For $U\gg t$ it is $-U/2+2t-4t^2/U+\dots$, so its ratio to $-U/2$ tends to one while the offset $2t$ remains. The leading term $-U/2$ is the static correlation energy: the restricted determinant leaves both electrons on the same site half of the time, and the exact state almost never does. An exact functional must supply this energy at an unchanged density with zero spin density.

In the example $E_c=-0.236-1.000=-1.236$ eV. Symmetry breaking lowers the energy by $1.000+0.125=1.125$ eV, which is 91% of the size of $E_c$, yet it yields only 53% of the singlet-triplet separation. Both figures describe the same remaining error, $E_U-E_S=0.111$ eV, which is 9% of $|E_c|$ but 47% of $J$. Recovering most of the correlation energy therefore does not make the raw difference between the triplet energy and $E_U$ a good spin coupling. That difference must be corrected for the triplet weight of the determinant. The estimate $2(0-E_U)/(2-\langle S^2\rangle)$ equals $-E_P$ in this model, here 0.2353 eV or 99.7% of $J$, and it becomes less accurate towards the Coulson-Fischer point. The price of the energy gained by breaking the symmetry is a false spin density of $\pm0.968$ on the two sites, where the exact one is zero.

The limit $t=0$ turns this into an exact condition. Every state $\cos\theta\,|12\rangle+\sin\theta\,|21\rangle$ then has zero energy, while its site moment $m=\cos2\theta$ takes any value from $-1$ to $1$. The exact energy is thus independent of $m$. For a determinant, one electron per site requires $\cos^2\alpha+\cos^2\beta=1$, that is $\cos A+\cos B=0$, so $A+B=\pi$ and $p=1$. With $t=0$ and $q^2=1-m^2$ its energy is instead

$$E=\frac U2(1+q^2-1)=\frac{Uq^2}2=\frac U2(1-m^2).$$

This is correct at $|m|=1$ and too high by $U/2$ at $m=0$. Unrestricted mean field avoids that error by moving to $|m|=1$, which costs nothing while singlet and triplet are degenerate. Once $t$ is finite the degeneracy is lifted, and the triplet component of the polarized determinant costs part of the superexchange energy, approaching one half of it for $U\gg t$.

## Numbers as computed

```
Coulson-Fischer point from stability, U/t = 2.00000
second derivative of E in U, just below: 0.000 (1/t)
second derivative of E in U, just above: -0.485 (1/t)
example: t = 0.500 eV, U = 4.000 eV, U/t = 8.0
Coulson-Fischer U for this t = 1.0000 eV
exact singlet energy      = -0.236068 eV
restricted energy         = 1.000000 eV
unrestricted energy       = -0.125000 eV
spin-projected energy     = -0.235294 eV
exact singlet energy      = -0.008675 hartree
unrestricted energy       = -0.004594 hartree
leading superexchange 4t^2/U = 0.250000 eV
unrestricted/exact ratio  = 0.52951
projected/exact ratio     = 0.99672
projected minus exact     = 0.7739 meV
exact: hopping energy = -0.447214 eV
exact: repulsion energy = 0.211146 eV
exact: site-1 moment = 0.00000
exact: <S^2> = 0.00000
unrestricted: hopping energy = -0.250000 eV
unrestricted: repulsion energy = 0.125000 eV
unrestricted: site-1 moment = 0.96825
unrestricted: <S^2> = 0.93750
unrestricted: triplet weight = 0.46875
table for t = 0.5 eV, energies in eV
  U/t      exact  restricted  unrestricted  unrestr./exact
    1   -0.78078    -0.75000      -0.75000          0.9606
    2   -0.61803    -0.50000      -0.50000          0.8090
    3   -0.50000    -0.25000      -0.33333          0.6667
    4   -0.41421     0.00000      -0.25000          0.6036
    8   -0.23607     1.00000      -0.12500          0.5295
   16   -0.12311     3.00000      -0.06250          0.5077
   40   -0.04988     9.00000      -0.02500          0.5012
at U/t = 40: (ratio - 1/2)(U/t)^2 = 1.9950
at U/t = 40: (E_proj - E_exact)U^5/t^6 = 63.37
at U/t = 40: double-occupancy ratio = 0.5037
at U/t = 40: hopping-energy ratio = 0.5025
```
